# Appendix: Normalisation and width of Siegert–Gamow states

## Conventions

Two fragments of reduced mass $m$ move with angular momentum $l=0$ in a potential $V(r)$ that is real, bounded and piecewise continuous, and that vanishes for $r>b$. The zero of energy is thus the dissociation threshold. With $E=\hbar^2k^2/2m$ and $U=\frac{2m}{\hbar^2}\,V$, the radial equation $Hu=Eu$ reads

$$u''=(U-k^2)\,u,\qquad u(0)=0. \tag{1}$$

A prime denotes $\partial/\partial r$ and a dot $\partial/\partial k$. The time factor is $e^{-iEt/\hbar}$, and $R$ is any radius with $R\ge b$.

A Siegert–Gamow state is a nonzero solution of (1), at a complex wave number $k_n\ne0$, that satisfies the outgoing condition

$$u'(R)=ik_n\,u(R). \tag{2}$$

We write $k_n=k_r-i\beta$ and $E_n=E_r-i\Gamma/2$ with real $k_r$, $\beta$, $E_r$ and $\Gamma$, so that

$$E_r=\frac{\hbar^2(k_r^2-\beta^2)}{2m},\qquad \Gamma=\frac{2\hbar^2k_r\beta}{m}. \tag{3}$$

A state with $k_r>0$ is called a resonance, and $\Gamma$ is its width.

## Problem 1. The outgoing condition and the Green function

Let $\varphi(k,r)$ solve (1) with $\varphi'(k,0)=1$. Let $f(k,r)$ solve the same differential equation with $f=e^{ikr}$ for $r\ge b$. Show that (2) selects the zeros of a function $J(k)$ that does not depend on $R$, and construct the Green function, the kernel of $(E-H)^{-1}$.

**Solution.** The differential equation has no first-derivative term, so the Wronskian of two solutions is constant in $r$. Evaluated at $R$, it defines the Jost function

$$J(k)=f\varphi'-f'\varphi=e^{ikR}\left[\varphi'(k,R)-ik\,\varphi(k,R)\right]. \tag{4}$$

Every solution of (1) is a multiple of $\varphi$. Condition (2) is therefore equivalent to $J(k_n)=0$, whichever $R$ is chosen. At such a zero the two solutions are proportional:

$$\varphi(k_n,r)=C\,f(k_n,r),\qquad C=\varphi(k_n,R)\,e^{-ik_nR}. \tag{5}$$

The constant $C$ is not zero, because otherwise $\varphi$ would vanish identically.

The Green function obeys $(E-H)\,G(r,s)=\delta(r-s)$. It is continuous at $r=s$, where its slope jumps by $2m/\hbar^2$. It must also vanish at the origin and be outgoing at large $r$. With $r_<$ and $r_>$ the smaller and the larger of $r$ and $s$, these conditions are met by

$$G(r,s)=-\frac{2m}{\hbar^2}\,\frac{\varphi(k,r_<)\,f(k,r_>)}{J(k)}, \tag{6}$$

whose slope jumps by $-(2m/\hbar^2)(\varphi f'-\varphi'f)/J=2m/\hbar^2$.

For $\operatorname{Im}k>0$ the function $f$ decays, and (6) is the kernel of the resolvent wherever $J\ne0$. By Poincaré's theorem on the analytic dependence of solutions on a parameter, $\varphi$, $f$ and $J$ are entire functions of $k$. Equation (6) thus continues $G$ meromorphically to $\operatorname{Im}k<0$, and its poles at $k\ne0$ are the Siegert–Gamow wave numbers.

## Problem 2. The width from flux balance

Express $\Gamma$ through the values of $u$ on $0\le r\le R$. Deduce the sign of $\beta$ for a resonance, and check that the expression does not depend on $R$.

**Solution.** Multiply (1) by $u^*$ and take the imaginary part. Since $U$ is real and $\operatorname{Im}k_n^2=-m\Gamma/\hbar^2$,

$$\frac{d}{dr}\operatorname{Im}(u^*u')=\frac{m\Gamma}{\hbar^2}\,|u|^2 .$$

Integrate from $0$ to $R$. The lower limit contributes nothing, and by (2) the upper limit gives $k_r|u(R)|^2$. Hence

$$\boxed{\;\Gamma=\frac{\hbar^2\operatorname{Re}k_n}{m}\,\frac{|u(R)|^2}{\int_0^R|u|^2\,dr}\;} \tag{7}$$

No assumption on the size of $\Gamma$ has entered.

For $\Psi=u\,e^{-iE_nt/\hbar}$, the weight inside $R$ is $P=e^{-\Gamma t/\hbar}\int_0^R|u|^2dr$, and the outward flux at $R$ is

$$j=\frac{\hbar}{m}\operatorname{Im}(\Psi^*\Psi')=\frac{\hbar k_r}{m}\,|u(R)|^2\,e^{-\Gamma t/\hbar}.$$

Equation (7) is therefore the balance $-dP/dt=j$, and the lifetime is $\tau=\hbar/\Gamma$.

By (5), $u(R)\ne0$. For a resonance, (7) then gives $\Gamma>0$, and (3) gives $\beta>0$. Outside the potential $|u|^2$ grows as $e^{2\beta r}$, so the state is not square-integrable.

Eliminating $\Gamma$ between (3) and (7) gives, for a resonance,

$$\int_0^R|u|^2\,dr-\frac{|u(R)|^2}{2\beta}=0. \tag{8}$$

Both terms have the derivative $|u(R)|^2$ with respect to $R$. The numerator and the denominator of (7) thus grow in a fixed ratio as $R$ increases.

## Problem 3. A norm that does not depend on the radius

Find a surface term that makes $\int_0^R u^2dr$ independent of $R$, where $u^2$ is the square without complex conjugation. Compare the result with the norm of a bound state, and with the same construction for $|u|^2$.

**Solution.** Try the surface term $\lambda\,u(R)^2$ with constant $\lambda$. By (2),

$$\frac{d}{dR}\left[\int_0^Ru^2dr+\lambda\,u(R)^2\right]=(1+2ik_n\lambda)\,u(R)^2 .$$

This vanishes for $\lambda=i/2k_n$. The Siegert–Gamow norm

$$\boxed{\;N=\int_0^Ru^2\,dr+\frac{i\,u(R)^2}{2k_n}\;} \tag{9}$$

therefore has the same value for all $R\ge b$.

For a bound state, $k_n=i\gamma$ with $\gamma>0$, and $u$ can be chosen real. The surface term is then $u(R)^2/2\gamma=\int_R^\infty u^2dr$, so $N$ is the ordinary norm. More generally,

$$\int_R^\infty e^{2ikr}dr=\frac{i\,e^{2ikR}}{2k}\qquad(\operatorname{Im}k>0).$$

For a resonance, the surface term in (9) is the analytic continuation of this tail integral into the lower half-plane.

The same construction applied to $|u|^2$ requires the surface term $-|u(R)|^2/2\beta$. It yields the left side of (8), which is zero for every resonance and cannot serve as a norm.

## Problem 4. The residue of the Green function

Relate $\dot J(k_n)$ to $N$, and find the residue of $G$ at $E_n$.

**Solution.** Differentiating (1) with respect to $k$ gives $\dot\varphi''=(U-k^2)\dot\varphi-2k\varphi$. Combined with (1), this yields

$$(\varphi'\dot\varphi-\varphi\dot\varphi')'=2k\varphi^2 .$$

Both $\varphi$ and $\dot\varphi$ vanish at the origin, so

$$\left[\varphi'\dot\varphi-\varphi\dot\varphi'\right]_{r=R}=2k\int_0^R\varphi^2dr. \tag{10}$$

Now differentiate (4). At $k_n$ the bracket in (4) is zero, which leaves

$$\dot J(k_n)=e^{ik_nR}\left[\dot\varphi'-ik_n\dot\varphi-i\varphi\right]_{r=R}.$$

Multiply by $C$ from (5), replace $ik_n\varphi(R)$ by $\varphi'(R)$, and use (10):

$$C\,\dot J(k_n)=-2k_n\int_0^R\varphi^2dr-i\varphi(R)^2=-2k_nN_\varphi . \tag{11}$$

Here $N_\varphi$ is the norm (9) of $\varphi(k_n,r)$. The zero of $J$ is thus simple if $N_\varphi\ne0$ and multiple if $N_\varphi=0$.

Suppose that $N_\varphi\ne0$. In (6) put $f=\varphi/C$ at the pole and $J=\dot J(k_n)(k-k_n)+\dots$ The singular part of $G$ is

$$\frac{m}{\hbar^2k_n}\,\frac{\varphi(k_n,r)\,\varphi(k_n,s)}{N_\varphi\,(k-k_n)} .$$

To first order $E-E_n=(\hbar^2k_n/m)(k-k_n)$. A constant factor in the wave function cancels between the numerator and the norm. For any scaling of $u$, therefore,

$$\boxed{\;G(r,s)=\frac{u(r)\,u(s)}{N\,(E-E_n)}+\text{terms regular at }E_n\;} \tag{12}$$

The norm (9) fixes both the modulus and the phase of the residue, which is the product of the normalised functions $u/\sqrt N$ at $r$ and at $s$.

## Problem 5. A well behind a barrier

Let $V=V_1$ for $0<r<a$ and $V=V_2$ for $a<r<b=a+d$, with $0<V_1<V_2$. Find the resonance condition and a closed form for $N$.

**Solution.** Write $k$ for $k_n$, and define

$$q^2=\frac{2m(E_n-V_1)}{\hbar^2},\qquad \kappa^2=\frac{2m(V_2-E_n)}{\hbar^2},$$

taking the roots with positive real part. Choose $u=\sin qr$ in the well, so that $u$ is dimensionless and $N$ is a length. In the barrier, the solution that is continuous at $a$ and obeys (2) at $b$ is

$$u=\sin qa\;\frac{e^{-\kappa(r-a)}+\rho\,e^{\kappa(r-a)}}{1+\rho},\qquad \rho=\frac{\kappa+ik}{\kappa-ik}\,e^{-2\kappa d},$$

where we take $|\rho|<1$ as a premise. Continuity of $u'$ at $a$ gives the resonance condition

$$q\cot qa=-\kappa\,\frac{1-\rho}{1+\rho}, \tag{13}$$

and the amplitude at the outer edge is

$$u(b)=\frac{2\kappa\,e^{-\kappa d}\sin qa}{(\kappa-ik)(1+\rho)}. \tag{14}$$

In a region where $u''=-p^2u$ with constant $p\ne0$, the quantity $u'^2+p^2u^2$ is constant. Differentiation then verifies that

$$\int u^2dr=\frac{r\,(u'^2+p^2u^2)-uu'}{2p^2}.$$

In the well $p^2=q^2$, and the constant is $q^2$. In the barrier $p^2=-\kappa^2$, and the constant is $-(k^2+\kappa^2)\,u(b)^2$. Adding the two integrals and the surface term at $R=b$ gives

$$N=\frac a2-\frac{q\sin qa\cos qa}{2}\left(\frac1{q^2}+\frac1{\kappa^2}\right)+\frac{k^2+\kappa^2}{2\kappa^2}\left(d+\frac ik\right)u(b)^2 . \tag{15}$$

## Problem 6. The thick barrier

For a level between $V_1$ and $V_2$, use (7) to find the leading behaviour of the width as $d\to\infty$ with the other parameters fixed.

**Solution.** In this limit $\rho\to0$, and (13) becomes $q\cot qa=-\kappa$. Put $K^2=q^2+\kappa^2=2m(V_2-V_1)/\hbar^2$. The real roots $q_0$ between $0$ and $K$ satisfy

$$q_0a+\arcsin\frac{q_0}{K}=(v+1)\pi. \tag{16}$$

The vibrational number $v$, a non-negative integer, counts the nodes inside the well. Denote the corresponding real values by $E_0$, $\kappa_0$ and $k_0$. The left side of (16) has a positive derivative in $q_0$, so each root is simple, and the resonance lies at a distance of order $e^{-2\kappa_0d}$ from $E_0$.

At the root, $\sin^2q_0a=q_0^2/K^2$ and $\sin q_0a\cos q_0a=-q_0\kappa_0/K^2$. The well and the decaying exponential in the barrier then give

$$\int_0^b|u|^2dr\;\to\;\frac{1}{2}\left(a+\frac{\kappa_0}{K^2}+\frac{q_0^2}{\kappa_0K^2}\right)=\frac{1}{2}\left(a+\frac{1}{\kappa_0}\right).$$

From (14), the leading term of $|u(b)|^2$ is $4\kappa_0^2q_0^2e^{-2\kappa_0d}/[K^2(k_0^2+\kappa_0^2)]$. Inserting both in (7) shows that $\Gamma/\Gamma_0\to1$, with

$$\Gamma_0=\frac{8\hbar^2}{m}\,\frac{k_0\,q_0^2\,\kappa_0^2\;e^{-2\kappa_0d}}{K^2\,(k_0^2+\kappa_0^2)\,(a+1/\kappa_0)}. \tag{17}$$

The norm (15) also tends to $(a+1/\kappa_0)/2$. In this limit $|N|$ can therefore replace the integral in (7), and the width becomes $\hbar^2k_r/m$ times the modulus of the residue of $G(b,b)$.

## Problem 7. A predissociating B-state level of O₂

Model a rotationless B-state level of the process gas O₂ by the single channel of Problem 5. Each atom has the mass 16 amu, so $m$ is 8 amu. The coordinate $r$ is the bond length measured from a hard wall that stands for the inner repulsion; for $l=0$ this shift of origin leaves (1) unchanged. The well stands for the B state, the barrier for its separation from the open O + O channel, and the zero of energy for the threshold of that channel.

The four parameters of the potential are assumed, so all results are those of the model: $V_1$ = 0.3 eV, $V_2$ = 0.5 eV, $a$ = 0.5 Å and $d$ = 0.1 Å. For the level $v$ = 2, find the position, width, lifetime, norm and residue. Evaluate (7) and (9) at three radii.

**Solution.** Equation (16) gives $q_0a$ = 8.741 and $E_0$ = 379.84 meV. With $\kappa_0d$ = 2.14, the thick-barrier formula (17) gives $\Gamma_0$ = 0.3837 meV.

Newton's method applied to (13), starting from $q_0$, gives the complex root

- $k_r$ = 38.14 Å⁻¹ and $\beta$ = 0.00966 Å⁻¹,
- $E_r$ = 379.96 meV and $\Gamma$ = 0.3849 meV, by (3).

At this root $|\rho|$ = 0.0138, which meets the premise of Problem 5. The ratio $\Gamma/\Gamma_0$ is 1.003.

With $u=\sin qr$ in the well, (15) gives $\operatorname{Re}N$ = 0.2724 Å and $\operatorname{Im}N$ = 0.000886 Å. The ratio $|N|/\int_0^b|u|^2dr$, which tends to 1 for a thick barrier, is 0.9991. By (12), the residue of $G(a,a)$ is $\sin^2(qa)/N$. Its real part is 1.44 Å⁻¹ and its imaginary part is 0.0331 Å⁻¹.

Beyond the barrier $u=u(b)\,e^{ik_n(r-b)}$, so $|u|^2$ grows by a factor $e$ over the distance $1/2\beta$ = 51.8 Å. The table lists the imaginary parts of the two terms of (9) and the ingredients of (7). Its first row has $R=b$.

| $R$ (Å) | $\operatorname{Im}\int_0^Ru^2dr$ (Å) | $\operatorname{Im}[iu(R)^2/2k_n]$ (Å) | $\lvert u(R)\rvert^2$ | $\int_0^R\lvert u\rvert^2dr$ (Å) | $\Gamma$ from (7) (meV) |
|---|---|---|---|---|---|
| 0.600 | 0.000922 | -0.000036 | 0.005267 | 0.2727 | 0.3849 |
| 1 | 0.000862 | 0.000025 | 0.005308 | 0.2748 | 0.3849 |
| 50 | 0.000707 | 0.000179 | 0.01368 | 0.7081 | 0.3849 |

In each row the second and third entries add up to $\operatorname{Im}N$, and the flux formula reproduces the width found from the complex root. The model level has the width $\Gamma/hc$ = 3.10 cm⁻¹ and dissociates into two oxygen atoms with the lifetime $\tau=\hbar/\Gamma$ = 1.71 ps.